# Two-step tunnelling through a stressed capacitor oxide

A storage capacitor loses charge when electrons cross its dielectric. A trap inside the dielectric lets an electron cross in two short steps instead of one long one. The smallest model of this process is one trap with two charge states. This guide solves it, extends it to three sheets of traps, and compares both with a film in which traps are spread uniformly.

## Premises and conventions

The model film has thickness $d$. The cathode is at $x=0$ and the anode at $x=d$. The following premises hold throughout.

- The barrier is rectangular. At the trap energy, an electron's amplitude decays as $e^{-Kx}$ with the same $K$ everywhere.
- All traps have one energy. At that energy the cathode states are full and the anode states are empty. The voltage enters through these occupations alone.
- A trap holds at most one extra electron. It exchanges electrons with the two electrodes, not with other traps.
- The two steps have equal prefactors $\nu$.

For an effective mass $m$ and a barrier height $E_b$ above the trap energy,

$$K=\frac{\sqrt{2mE_b}}{\hbar}.$$

A rate follows the square of an amplitude. The capture rate of an empty trap at $x$ and the emission rate of a filled one are therefore

$$r_c=\nu e^{-2Kx},\qquad r_e=\nu e^{-2(d-x)K}.$$

Direct tunnelling across the whole film carries the factor $e^{-2Kd}$ on the same convention. The elementary charge is $q>0$, and $J$ denotes the magnitude of the current density.

For numbers, take a model capacitor oxide with $d=$ 4 nm and traps left by electrical stress. The assumed parameters are $m/m_e=$ 0.3, $E_b=$ 2 eV, $\nu=$ 10¹² s⁻¹ and a trap density $N=$ 10¹⁸ cm⁻³. They give $K=$ 3.97 nm⁻¹ and $Kd=$ 15.9. All currents below belong to this model.

## One trap, two states

Let $p_0$ be the probability that the trap is empty and $p_1$ the probability that it is filled. Then

$$\frac{d}{dt}\begin{pmatrix}p_0\\p_1\end{pmatrix}=\begin{pmatrix}-r_c&r_e\\r_c&-r_e\end{pmatrix}\begin{pmatrix}p_0\\p_1\end{pmatrix},\qquad p_0+p_1=1.$$

**Predict.** In the steady state, how does the electron flow depend on $r_c$ and $r_e$? Is it their sum, their mean, or something else?

In the steady state, capture balances emission: $r_cp_0=r_ep_1$. With $p_0+p_1=1$,

$$p_1=\frac{r_c}{r_c+r_e}.$$

The number of electrons delivered per unit time is

$$R=r_ep_1=\frac{r_cr_e}{r_c+r_e},\qquad \frac1R=\frac1{r_c}+\frac1{r_e}.$$

The mean waiting times of the two steps add. This is the series rate, and it is smaller than either of the two rates.

**Predict.** The trap can sit anywhere between the electrodes. Where does it carry the most current?

The product of the rates does not depend on position:

$$r_cr_e=\nu^2e^{-2Kd}.$$

So $R$ is largest where the sum $r_c+r_e$ is smallest. For a fixed product, a sum of two positive numbers is smallest when they are equal. Equality of the rates requires $x=d-x$, which is the middle of the film.

To see the whole dependence, measure position from the middle with $u=x-d/2$. Then

$$\frac1R=\frac{e^{2Kx}+e^{2(d-x)K}}{\nu}=\frac{e^{Kd}}{\nu}\left(e^{2Ku}+e^{-2Ku}\right),$$

and therefore

$$\boxed{R(u)=\frac{\nu}{2}\,e^{-Kd}\,\operatorname{sech}(2Ku).}$$

At the middle, $R(0)=\tfrac12\nu e^{-Kd}$. The exponent is $Kd$, half the exponent $2Kd$ of direct tunnelling. One trap is enough to show the halving: each step crosses half the film, and the two steps limit the flow in series, so their exponential factors are not multiplied.

The model gives these rates, all in s⁻¹:

| Trap position $x$ | $r_c$ | $r_e$ | $R$ |
|---|---:|---:|---:|
| $d/4$ | 3.57 × 10⁸ | 45.6 | 45.6 |
| $d/2$ | 1.28 × 10⁵ | 1.28 × 10⁵ | 6.39 × 10⁴ |
| $3d/4$ | 45.6 | 3.57 × 10⁸ | 45.6 |

Moving the trap from $d/2$ to $d/4$ speeds up capture but slows emission. The flow changes by the factor $\operatorname{sech}(Kd/2)=$ 7.15 × 10⁻⁴.

## Three sheets of traps

Now let the traps have some spread in position. Divide the film into three slabs of thickness $d/3$, and gather the traps of each slab into a sheet at its centre. The sheets lie at $u=-d/3,\ 0,\ d/3$, and each has areal density $Nd/3$.

**Predict.** Before adding the three contributions, decide which sheet matters most. Will the total be larger or smaller than that of the uniform film?

The middle sheet has rate $\tfrac12\nu e^{-Kd}$ per trap. Each outer sheet has this rate multiplied by $\operatorname{sech}(2Kd/3)$. The sum is

$$J_3=q\nu\frac{Nd}{3}e^{-Kd}\left[\frac12+\operatorname{sech}\!\left(\frac{2Kd}{3}\right)\right].$$

For the model film, $J_3=$ 0.00136 A cm⁻². The two outer sheets together supply a fraction 1.01 × 10⁻⁴ of it. The middle sheet dominates. Whether the total is too large or too small requires the uniform film.

## The uniform film

A layer of thickness $du$ contains $N\,du$ traps per unit area. The traps act independently, so their currents add:

$$J=qN\int_{-d/2}^{d/2}R(u)\,du=\frac{q\nu N}{2}e^{-Kd}\int_{-d/2}^{d/2}\operatorname{sech}(2Ku)\,du.$$

**Predict.** Substitute $s=2Ku$. What are the new limits, and what factor appears in front?

The limits become $\pm Kd$, and $du=\tfrac12\,ds/K$. The remaining integral defines the Gudermannian function:

$$\operatorname{gd}(z)=\int_0^z\operatorname{sech}s\,ds=2\arctan\!\left(\tanh\frac z2\right).$$

Since $\operatorname{sech}$ is even, the integral from $-Kd$ to $Kd$ is $2\operatorname{gd}(Kd)$. Hence

$$\int_{-d/2}^{d/2}\operatorname{sech}(2Ku)\,du=\frac{\operatorname{gd}(Kd)}{K},$$

and the general statement is

$$\boxed{J=\frac{q\nu N}{2}\,\frac{\operatorname{gd}(Kd)}{K}\,e^{-Kd}.}$$

For the model film, $J=$ 4.05 × 10⁻⁴ A cm⁻².

Two limits check the formula. As $K\to0$ at fixed $d$, $\operatorname{gd}(Kd)/K\to d$ and $J\to q\nu Nd/2$: both steps then have rate $\nu$, and every trap delivers $\nu/2$ electrons per unit time. As $Kd\to\infty$, $\operatorname{gd}(Kd)\to\pi/2$, and the factor in front of the exponential tends to $\tfrac{\pi}{4}\,q\nu N/K$.

## Comparing the small models with the film

The three-sheet model gives

$$\frac{J_3}{J}=\frac{Kd}{3\operatorname{gd}(Kd)}\left[1+2\operatorname{sech}\!\left(\frac{2Kd}{3}\right)\right]=3.37.$$

For these parameters it is too large. In the uniform film, the middle third carries a fraction $\operatorname{gd}(Kd/3)/\operatorname{gd}(Kd)=$ 0.994 of the current, so the middle third dominates there too. But the three-sheet model moves all of its traps to the one plane where the rate is greatest.

**Predict.** What should happen when the same traps are divided among more sheets?

With $M$ slabs, each represented by a sheet at its centre,

$$\frac{J_M}{J}=\frac{Kd}{M\operatorname{gd}(Kd)}\sum_{j=0}^{M-1}\operatorname{sech}\!\left[2Kd\left(\frac{j+1/2}{M}-\frac12\right)\right].$$

This is the midpoint sum for the integral, so it tends to 1 as $M\to\infty$.

| Number of sheets $M$ | $J_M/J$ |
|---:|---:|
| 1 | 10.1 |
| 3 | 3.37 |
| 9 | 1.26 |
| 27 | 1.00 |

There is also a way to make a single sheet give the film's current without any error. Place it at the middle, but choose its areal density $n_s$ so that

$$qn_s\frac{\nu}{2}e^{-Kd}=J.$$

Solving for $n_s$ gives

$$\boxed{n_s=Nw,\qquad w=\frac{\operatorname{gd}(Kd)}{K}.}$$

The uniform film conducts like one mid-film sheet holding the traps of a layer of thickness $w$. Here $w=$ 0.396 nm, compared with a film thickness of 4 nm. The one-trap model supplies the exponential and the factor $\nu/2$; the Gudermannian counts how many mid-film traps the whole film is worth.

## How narrow is the active region?

The thickness $w$ is an equivalent thickness. A different question is how wide a central slab must be to carry half the current.

**Predict.** Is that slab wider or narrower than $w$?

A central slab of width $b$ extends from $u=-b/2$ to $u=b/2$. By the same integral, its share of the current is $\operatorname{gd}(Kb)/\operatorname{gd}(Kd)$. Setting the share to $1/2$ gives $\operatorname{gd}(Kb)=\tfrac12\operatorname{gd}(Kd)$.

The identity $\sinh y=\tan(\operatorname{gd}y)$ inverts the left side. On the right, $\tan[\tfrac12\operatorname{gd}(Kd)]=\tanh(Kd/2)$. Thus

$$b=\frac1K\operatorname{arsinh}\!\left(\tanh\frac{Kd}{2}\right).$$

The model film gives $b=$ 0.222 nm, which is narrower than $w$. As $Kd\to\infty$, $Kb\to\ln(1+\sqrt2)$. At fixed $K$, thickening the film therefore does not widen this region without limit.

## From film to cell

Consider capacitors with an assumed area $A=$ 10⁴ nm². Let their traps be placed independently and uniformly, so that the number in any volume follows a Poisson distribution. Each capacitor holds $NAd=$ 40 traps on average. Their mean current equals that of $NAw=$ 3.96 mid-film traps, or 2.53 × 10⁵ electrons per second.

**Predict.** Do capacitors with the same average trap density have the same current?

The central slab of width $b$ contains $NAb=$ 2.22 traps on average. The Poisson probability that it contains none is $e^{-NAb}=$ 0.109. Such a capacitor lacks the region that supplies half of the mean current.

Campbell's theorem for independent, Poisson-distributed traps gives the mean and variance of the cell current $I$:

$$\langle I\rangle=qNA\int_{-d/2}^{d/2} R\,du,\qquad \operatorname{Var}I=q^2NA\int_{-d/2}^{d/2} R^2\,du.$$

These are variations between capacitors of their time-averaged currents. Using

$$\int_{-d/2}^{d/2}\operatorname{sech}^2(2Ku)\,du=\frac{\tanh(Kd)}{K},$$

the relative standard deviation is

$$\frac{\sqrt{\operatorname{Var}I}}{\langle I\rangle}=\frac{1}{\operatorname{gd}(Kd)}\sqrt{\frac{K\tanh(Kd)}{NA}}=0.401.$$

At fixed $K$, $N$ and $d$, it falls as $A^{-1/2}$.

## Problems with solutions

**1. A thinner film.** Keep $K$, $N$ and $\nu$ fixed and reduce the thickness to $d'=$ 3.5 nm. Predict how the change in trap-assisted current compares with the change in the direct-tunnelling factor.

*Solution.* The general formula gives

$$\frac{J(d')}{J(d)}=\frac{\operatorname{gd}(Kd')}{\operatorname{gd}(Kd)}e^{K(d-d')}=7.27.$$

The direct factor changes by $e^{2(d-d')K}=$ 52.9. Apart from the ratio of Gudermannians, the first change is the square root of the second. That ratio differs from 1 by 1.0 × 10⁻⁶.

**2. Does a thicker film always leak less?** Keep $K$, $N$ and $\nu$ fixed. Find the thickness at which $J$ is greatest.

*Solution.* Since $\operatorname{gd}'(z)=\operatorname{sech}z$,

$$\frac{d\ln J}{dd}=K\left[\frac{\operatorname{sech}(Kd)}{\operatorname{gd}(Kd)}-1\right].$$

The derivative vanishes when $\operatorname{gd}(Kd)\cosh(Kd)=1$. The left side rises from zero without bound, so there is one solution, $Kd=$ 0.817. Below it, $J$ rises with thickness because added traps outweigh the longer steps. Above it, $J$ falls. The model film lies above it.

**3. Unequal prefactors.** Let $r_c=\nu_ce^{-2Kx}$ and $r_e=\nu_ee^{-2(d-x)K}$. Predict which way the best trap position moves when $\nu_c>\nu_e$, then find the current.

*Solution.* Define $\delta=\tfrac12\ln(\nu_c/\nu_e)$. The series rate becomes

$$R(u)=\frac{\sqrt{\nu_c\nu_e}}{2}e^{-Kd}\operatorname{sech}(2Ku-\delta).$$

Its maximum is at $u=\tfrac12\,\delta/K$, provided $|\delta|<Kd$. Faster capture moves it towards the anode, where the slower emission step becomes shorter. Integration gives

$$J=\frac{qN\sqrt{\nu_c\nu_e}}{4}\,e^{-Kd}\,\frac{\operatorname{gd}(Kd-\delta)+\operatorname{gd}(Kd+\delta)}{K}.$$

For $\nu_c/\nu_e=$ 10, the shift is 0.145 nm. If $\nu_e$ keeps the value $\nu$ used above, the current rises by a factor 3.16. Setting $\nu_c=\nu_e=\nu$ makes $\delta=0$ and restores the general statement for equal prefactors.